**Threshold jump from one interface electron**

The program tests \(\Delta V=q/(CA)\), where \(q\) is the elementary charge, \(C\) the gate-insulator capacitance per area and \(A\) the channel area. For a 100 nm by 20 nm channel with 2 µF/cm² the jump is 4.005 mV. A three-dimensional finite-volume Poisson solution, with the side and end walls closed to electric flux, asserts that the mean interface potential shift has this size at two lateral trap positions, and half this size for a trap at half depth. For trapped charge spread evenly over the channel, root finding with the two-dimensional density of states asserts the same jump at fixed carrier density, and the carrier losses at three fixed gate voltages. A resistor network asserts that a charge one hundred times smaller follows the area-average rule within 3 percent; the output shows a ratio of 1.0022. For a whole electron with a Gaussian charge radius of 0.3 nm, and the same closed walls, the network gives equivalent gate shifts of 4.35 mV at the channel centre and 3.59 mV at a side edge, within classical drift-diffusion. With source and drain as grounded planes and the side walls still closed, the mean potential shift falls to 2.59 mV for a trap 5.6 nm from a contact.

## Numerical verification

```python
"""Threshold jump caused by one electron trapped at a channel interface.

Result under test: jump = q / (C A), where q is the elementary charge,
C the gate-insulator capacitance per area and A the channel area.
For trapped charge spread evenly over the channel, the jump is the
gate-voltage change that restores the mean carrier density. For a point
charge at the interface, with the side and end walls closed to electric
flux, it restores the mean interface potential instead.
Working units: nm, V, and charge in units of q. Energies in eV.
The potential of the trapped electron is given as a positive magnitude;
it raises the energy of channel electrons.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.optimize import brentq
from scipy import constants as const

q = const.e
length, width = 100.0, 20.0            # nm, current flows along length
cap_uF_cm2 = 2.0
temperature = 300.0
kappa_ox, kappa_sub = 18.0, 3.9        # rough: hafnium oxide, silica
mass_ratio, valleys = 0.5, 2           # rough: monolayer MoS2
area = length * width
eps0 = const.epsilon_0 / q * 1e-9      # q / (V nm)
cap = cap_uF_cm2 * 1e-2 / q * 1e-18    # q / (V nm^2)
kT = const.k * temperature / q         # eV
thickness = kappa_ox * eps0 / cap      # nm
jump = 1.0 / (cap * area)              # V

# The same result from atomic units
hartree = const.physical_constants["Hartree energy"][0]
bohr = const.physical_constants["Bohr radius"][0]
cap_au = cap_uF_cm2 * 1e-2 * bohr**2 * hartree / q**2
area_au = area * 1e-18 / bohr**2
jump_au = 1.0 / (cap_au * area_au)
assert abs(jump_au * hartree / q / jump - 1) < 1e-7


# ---- Three-dimensional Poisson equation by finite volumes ----
step = 1.25
nx, ny = round(length / step), round(width / step)
n_ox, n_sub = 6, 15
dz = thickness / n_ox
sub_thickness = n_sub * dz


def chain(links, start=0.0, end=0.0):
    """Matrix of a chain of links; start and end are links to ground."""
    links = np.asarray(links, dtype=float)
    diagonal = np.zeros(len(links) + 1)
    diagonal[:-1] += links
    diagonal[1:] += links
    diagonal[0] += start
    diagonal[-1] += end
    return sp.diags([-links, diagonal, -links], [-1, 0, 1])


def poisson_solver(grounded_contacts):
    vertical = eps0 * np.r_[np.full(n_ox, kappa_ox),
                            np.full(n_sub, kappa_sub)] / dz
    lateral = eps0 * dz * np.r_[np.full(n_ox - 1, kappa_ox),
                                (kappa_ox + kappa_sub) / 2,
                                np.full(n_sub - 1, kappa_sub),
                                kappa_sub / 2]
    contact = 2.0 if grounded_contacts else 0.0
    mat_x = chain(np.ones(nx - 1), contact, contact)
    mat_y = chain(np.ones(ny - 1))
    mat_z = chain(vertical[1:], start=vertical[0]) * step**2
    layer = sp.diags(lateral)
    matrix = (sp.kron(sp.kron(mat_x, sp.identity(ny)), layer)
              + sp.kron(sp.kron(sp.identity(nx), mat_y), layer)
              + sp.kron(sp.identity(nx * ny), mat_z))
    return splu(matrix.tocsc(), permc_spec="MMD_AT_PLUS_A")


def interface_map(solver, ix, iy, layer_index):
    source = np.zeros((nx, ny, n_ox + n_sub))
    source[ix, iy, layer_index] = 1.0
    solution = solver.solve(source.ravel()).reshape(source.shape)
    return solution[:, :, n_ox - 1]


open_sides = poisson_solver(False)
map_middle = interface_map(open_sides, nx // 2, ny // 2, n_ox - 1)
map_corner = interface_map(open_sides, 3, 1, n_ox - 1)
map_deep = interface_map(open_sides, nx // 2, ny // 2, n_ox // 2 - 1)
assert abs(map_middle.mean() / jump - 1) < 1e-7
assert abs(map_corner.mean() / jump - 1) < 1e-7
assert abs(map_deep.mean() / jump - 0.5) < 1e-7


# ---- Potential map as a sum over lateral cosine modes ----
def stiffness(k):
    k = np.maximum(k, 1e-6)
    return eps0 * k * (kappa_ox / np.tanh(k * thickness)
                       + kappa_sub * np.tanh(k * sub_thickness))


def mode_map(x, y, x_trap, y_trap, depth=0.0, radius=0.0):
    """Potential at the interface; radius is a Gaussian charge radius."""
    kx = np.pi * np.arange(450) / length
    ky = np.pi * np.arange(91) / width
    k = np.maximum(np.hypot(kx[:, None], ky[None, :]), 1e-6)
    depth_factor = (np.exp(-k * depth)
                    * np.expm1(-2 * k * (thickness - depth))
                    / np.expm1(-2 * k * thickness))
    weight_x = np.where(kx == 0, 1.0, 2.0) * np.cos(kx * x_trap)
    weight_y = np.where(ky == 0, 1.0, 2.0) * np.cos(ky * y_trap)
    coefficient = (weight_x[:, None] * weight_y[None, :] * depth_factor
                   * np.exp(-(k * radius)**2 / 2) / (area * stiffness(k)))
    return (np.cos(np.outer(x, kx)) @ coefficient
            @ np.cos(np.outer(ky, y)))


x_cells = (np.arange(nx) + 0.5) * step
y_cells = (np.arange(ny) + 0.5) * step
mode_deep = mode_map(x_cells, y_cells, x_cells[nx // 2],
                     y_cells[ny // 2], depth=thickness / 2)
# The source is only three grid layers away, hence a few percent error
map_error = np.max(np.abs(mode_deep - map_deep)) / mode_deep.max()
assert map_error < 0.08


# ---- Source and drain as grounded planes: mean potential shift ----
def grounded_mean(x_trap):
    m = np.arange(1, 40001, 2)
    k = m * np.pi / length
    return np.sum(4 / (m * np.pi) * np.sin(k * x_trap)
                  / stiffness(k)) / area


grounded = poisson_solver(True)
near_index = 4
x_near, x_middle = x_cells[near_index], x_cells[nx // 2]
mean_near, mean_middle = grounded_mean(x_near), grounded_mean(x_middle)
for index, formula in ((near_index, mean_near), (nx // 2, mean_middle)):
    direct = interface_map(grounded, index, ny // 2, n_ox - 1).mean()
    assert abs(direct / formula - 1) < 0.03  # finite grid step


# ---- Charge balance with the two-dimensional density of states ----
dos = (valleys * mass_ratio * const.m_e / (np.pi * const.hbar**2)
       * q * 1e-18)                    # states / (eV nm^2)


def density_from_level(level):
    return dos * kT * np.logaddexp(0.0, level / kT)


def quantum_capacitance(level):
    return dos / (1 + np.exp(-level / kT))


def channel_state(gate, trapped):
    def balance(level):
        return (cap * (gate - level) - density_from_level(level)
                - trapped / area)
    level = brentq(balance, -3.0, 3.0, xtol=1e-14)
    return density_from_level(level), level


def threshold(trapped, target=0.01):
    return brentq(lambda v: channel_state(v, trapped)[0] - target,
                  -1.0, 2.0, xtol=1e-13)


def carrier_loss(gate):
    """Fraction of the mobile carriers lost on capture at fixed gate."""
    return 1 - channel_state(gate, 1)[0] / channel_state(gate, 0)[0]


jump_solved = threshold(1) - threshold(0)
assert abs(jump_solved / jump - 1) < 1e-6

# Far below threshold the quantum capacitance is negligible
gate_deep, gate_off = -0.4, -0.2
deep_loss = carrier_loss(gate_deep)
assert abs(deep_loss / (1 - np.exp(-jump / kT)) - 1) < 0.001
# Nearer threshold it reduces the movement of the channel potential;
# it changes a little during capture, which sets the tolerance
off_loss = carrier_loss(gate_off)
off_cap = quantum_capacitance(channel_state(gate_off, 0)[1])
off_move = jump * cap / (cap + off_cap)
assert abs(off_loss / (1 - np.exp(-off_move / kT)) - 1) < 0.003

gate_on = 0.5
on_before, on_level = channel_state(gate_on, 0)
on_after, _ = channel_state(gate_on, 1)
lost_on = (on_before - on_after) * area
on_cap = quantum_capacitance(on_level)
assert abs(lost_on / (on_cap / (cap + on_cap)) - 1) < 0.01


# ---- Subthreshold current through the uneven potential ----
def network_shift(y_trap, charge=1.0, spacing=0.5):
    """Equivalent gate shift from a resistor network, with two bounds."""
    mx, my = round(length / spacing), round(width / spacing)
    x = (np.arange(mx) + 0.5) * spacing
    y = (np.arange(my) + 0.5) * spacing
    potential = charge * mode_map(x, y, length / 2, y_trap, radius=0.3)
    sigma = np.exp(-potential / kT)
    link_x = 2 / (1 / sigma[:-1] + 1 / sigma[1:])
    link_y = 2 / (1 / sigma[:, :-1] + 1 / sigma[:, 1:])
    number = np.arange(mx * my).reshape(mx, my)
    a = np.r_[number[:-1].ravel(), number[:, :-1].ravel()]
    b = np.r_[number[1:].ravel(), number[:, 1:].ravel()]
    g = np.r_[link_x.ravel(), link_y.ravel()]
    diagonal = np.bincount(np.r_[a, b], weights=np.r_[g, g],
                           minlength=mx * my)
    diagonal[number[0]] += 2 * sigma[0]
    diagonal[number[-1]] += 2 * sigma[-1]
    everything = number.ravel()
    matrix = sp.coo_matrix(
        (np.r_[-g, -g, diagonal],
         (np.r_[a, b, everything], np.r_[b, a, everything]))).tocsc()
    source = np.zeros(mx * my)
    source[number[0]] = 2 * sigma[0]
    voltage = splu(matrix, permc_spec="MMD_AT_PLUS_A").solve(source)
    conductance = np.sum(2 * sigma[-1] * voltage[number[-1]])
    all_x = np.vstack([2 * sigma[:1], link_x, 2 * sigma[-1:]])
    lower = np.sum(1 / np.sum(1 / all_x, axis=0))
    upper = 1 / np.sum(1 / np.sum(all_x, axis=1))
    assert lower * (1 - 1e-7) <= conductance <= upper * (1 + 1e-7)
    return -kT * np.log(conductance / (my / mx))


weak_charge = 0.01
weak_ratio = network_shift(width / 2, weak_charge) / (weak_charge * jump)
assert abs(weak_ratio - 1) < 0.03
shift_middle = network_shift(width / 2)
shift_edge = network_shift(0.0)
shift_fine = network_shift(width / 2, spacing=0.25)
assert abs(shift_fine / shift_middle - 1) < 0.03
far_potential = mode_map(np.array([length / 2 + 10]),
                         np.array([width / 2]), length / 2, width / 2,
                         radius=0.3)[0, 0]
near_potential = mode_map(np.array([length / 2 + 2]),
                          np.array([width / 2]), length / 2, width / 2,
                          radius=0.3)[0, 0]

# ---- Other neglected effects ----
thermal_wavelength = const.h / np.sqrt(
    2 * np.pi * mass_ratio * const.m_e * const.k * temperature) * 1e9
oxide_voltage = 0.5
field = oxide_voltage / thickness * 10          # MV/cm
barrier, tunnel_mass = 2.0, 0.2                 # rough values
lowest_barrier = barrier - oxide_voltage
decay = np.sqrt(2 * tunnel_mass * const.m_e * lowest_barrier * q) / const.hbar
log10_tunnel = -2 * decay * thickness * 1e-9 / np.log(10)

print(f"channel length: {length:.0f} nm")
print(f"channel width: {width:.0f} nm")
print(f"channel area: {area * 1e-14:.1e} cm2")
print(f"capacitance per area: {cap_uF_cm2:.1f} uF/cm2")
print(f"total capacitance: {cap * area * q * 1e18:.2f} aF")
print(f"elementary charge: {q:.4e} C")
print(f"threshold jump: {jump * 1e3:.3f} mV")
print(f"total capacitance, atomic units: {cap_au * area_au:.1f}")
print(f"threshold jump, atomic units: {jump_au:.4e} hartree/e")
print(f"jump from charge-balance roots: {jump_solved * 1e3:.3f} mV")
print(f"Poisson mean, trap at middle: {map_middle.mean() * 1e3:.3f} mV")
print(f"Poisson mean, trap near corner: {map_corner.mean() * 1e3:.3f} mV")
print(f"Poisson mean, trap at half depth: {map_deep.mean() * 1e3:.3f} mV")
print(f"largest map error / peak: {map_error * 100:.1f} percent")
print(f"temperature: {temperature:.0f} K")
print(f"thermal voltage: {kT * 1e3:.2f} mV")
print(f"insulator relative permittivity (rough): {kappa_ox:.1f}")
print(f"substrate relative permittivity (rough): {kappa_sub:.1f}")
print(f"insulator thickness: {thickness:.2f} nm")
print(f"effective mass (rough): {mass_ratio:.1f} electron masses")
print(f"valleys: {valleys}")
print("gate voltages below are measured from the band-edge reference")
print(f"carrier loss at {gate_deep:.1f} V: {deep_loss * 100:.2f} percent")
print(f"carrier loss at {gate_off:.1f} V: {off_loss * 100:.2f} percent")
print(f"quantum / insulator capacitance at {gate_off:.1f} V: "
      f"{off_cap / cap * 100:.2f} percent")
print(f"mobile electrons at {gate_on:.1f} V: {on_before * area:.1f}")
print(f"quantum capacitance at {gate_on:.1f} V: "
      f"{on_cap * q * 1e20:.1f} uF/cm2")
print(f"mobile electrons lost at {gate_on:.1f} V: {lost_on:.3f}")
print(f"carrier loss at {gate_on:.1f} V: "
      f"{(1 - on_after / on_before) * 100:.2f} percent")
print(f"trap potential 2 nm away: {near_potential * 1e3:.1f} mV")
print(f"trap potential 10 nm away: {far_potential * 1e3:.2f} mV")
print(f"weak-charge network / average rule: {weak_ratio:.4f}")
print(f"network shift, trap at middle: {shift_middle * 1e3:.2f} mV")
print(f"same, grid step halved: {shift_fine * 1e3:.2f} mV")
print(f"network shift, trap at side edge: {shift_edge * 1e3:.2f} mV")
print(f"thermal wavelength: {thermal_wavelength:.1f} nm")
print(f"grounded contacts, trap at {x_middle:.1f} nm: "
      f"mean {mean_middle * 1e3:.2f} mV")
print(f"grounded contacts, trap at {x_near:.1f} nm: "
      f"mean {mean_near * 1e3:.2f} mV")
print(f"voltage across insulator: {oxide_voltage:.1f} V")
print(f"insulator field: {field:.2f} MV/cm")
print(f"tunnel barrier (rough): {barrier:.1f} eV")
print(f"tunnel mass (rough): {tunnel_mass:.1f} electron masses")
print(f"log10 of tunnel transmission: {log10_tunnel:.1f}")
print("checks complete")
```

Running it gives:

```
channel length: 100 nm
channel width: 20 nm
channel area: 2.0e-11 cm2
capacitance per area: 2.0 uF/cm2
total capacitance: 40.00 aF
elementary charge: 1.6022e-19 C
threshold jump: 4.005 mV
total capacitance, atomic units: 6793.6
threshold jump, atomic units: 1.4720e-04 hartree/e
jump from charge-balance roots: 4.005 mV
Poisson mean, trap at middle: 4.005 mV
Poisson mean, trap near corner: 4.005 mV
Poisson mean, trap at half depth: 2.003 mV
largest map error / peak: 5.0 percent
temperature: 300 K
thermal voltage: 25.85 mV
insulator relative permittivity (rough): 18.0
substrate relative permittivity (rough): 3.9
insulator thickness: 7.97 nm
effective mass (rough): 0.5 electron masses
valleys: 2
gate voltages below are measured from the band-edge reference
carrier loss at -0.4 V: 14.35 percent
carrier loss at -0.2 V: 14.18 percent
quantum / insulator capacitance at -0.2 V: 1.44 percent
mobile electrons at 0.5 V: 126.3
quantum capacitance at 0.5 V: 29.6 uF/cm2
mobile electrons lost at 0.5 V: 0.937
carrier loss at 0.5 V: 0.74 percent
trap potential 2 nm away: 57.8 mV
trap potential 10 nm away: 5.77 mV
weak-charge network / average rule: 1.0022
network shift, trap at middle: 4.35 mV
same, grid step halved: 4.35 mV
network shift, trap at side edge: 3.59 mV
thermal wavelength: 6.1 nm
grounded contacts, trap at 50.6 nm: mean 3.96 mV
grounded contacts, trap at 5.6 nm: mean 2.59 mV
voltage across insulator: 0.5 V
insulator field: 0.63 MV/cm
tunnel barrier (rough): 2.0 eV
tunnel mass (rough): 0.2 electron masses
log10 of tunnel transmission: -19.4
checks complete
```
